# Damping of Second Sound in a Gray Phonon Gas: verification in Python

```python
"""
Damping of second sound for gray phonons.
Result under test, for modes exp(i*q*x + s*t), s = -gamma +/- i*omega:
    gamma = 1/(2*tauR) + (2/15)*v**2*tauN*q**2
when tauN << tauR, q*v*tauN << 1 and q*v*tauR > sqrt(3)/2.
v: phonon speed; q: wavenumber; tauN: normal scattering time;
tauR: resistive scattering time; epsilon = q*v*tauN.
The reference is the kinetic equation itself, discretized in direction
and diagonalized. Normal scattering conserves energy and quasi-momentum,
resistive scattering conserves energy. Example units: micrometre and ns,
so that 1 km/s = 1 micrometre/ns.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm


def kinetic_matrix(q, speed, normal_time, resistive_rate,
                   capacity=1.0, n_mu=24):
    """Matrix M of dPhi/dt = M Phi for groups of phonons, and weights."""
    groups = np.broadcast_arrays(
        *[np.atleast_1d(np.asarray(a, dtype=float))
          for a in (speed, normal_time, resistive_rate, capacity)])
    v, t_n, r_r, cap = [np.repeat(a, n_mu) for a in groups]
    nodes, node_weights = np.polynomial.legendre.leggauss(n_mu)
    n_groups = len(groups[0])
    mu = np.tile(nodes, n_groups)
    weight = cap * np.tile(node_weights / 2, n_groups)
    weight = weight / weight.sum()
    r_n = 1 / t_n
    matrix = np.diag(-1j * q * v * mu - r_n - r_r)
    # common temperature after normal scattering
    matrix += np.outer(r_n, weight * r_n) / np.sum(weight * r_n)
    # common drift after normal scattering (momentum = energy / speed)
    drift = mu / v
    matrix += (np.outer(r_n * drift, weight * r_n * drift)
               / np.sum(weight * r_n * drift**2))
    # common temperature after resistive scattering
    if np.any(r_r > 0):
        matrix += np.outer(r_r, weight * r_r) / np.sum(weight * r_r)
    return matrix, weight


def second_sound(*args, **kwargs):
    """Damping and angular frequency of the slowest oscillating mode."""
    values = np.linalg.eigvals(kinetic_matrix(*args, **kwargs)[0])
    oscillating = values[values.imag > 1e-7]
    mode = oscillating[np.argmax(oscillating.real)]
    return -mode.real, mode.imag


def damping_law(q, v, tau_n, rate_r):
    return rate_r / 2 + 2 * v**2 * tau_n * q**2 / 15


# --- displaced Planck distribution: directional energy is 1 + 4*mu*u/v ---
def directional_energy(shift):
    return quad(lambda x: x**3 / np.expm1(x * (1 - shift)), 0, 80,
                epsabs=1e-11, epsrel=1e-11)[0]


rest_energy = directional_energy(0.0)
for direction in (-1.0, -0.4, 0.3, 1.0):
    shift = 1e-3 * direction
    change = directional_energy(shift) / rest_energy - 1
    assert abs(change - 4 * shift) < 12 * shift**2

# --- leading damping and next corrections without resistance ---
eps = 0.05
gamma_k, omega_k = second_sound(eps, 1.0, 1.0, 0.0)
viscous_ratio = gamma_k / damping_law(eps, 1.0, 1.0, 0.0)
assert abs(viscous_ratio - 1) < 2e-3
damping_coefficient = (1 - viscous_ratio) / eps**2
frequency_coefficient = (omega_k * np.sqrt(3) / eps - 1) / eps**2
assert abs(damping_coefficient / (34 / 105) - 1) < 0.03
assert abs(frequency_coefficient / (8 / 75) - 1) < 0.05

# --- with resistance: tauN, not the combined time, sets the viscous part ---
eps_r, rate_r = 0.1, 0.05
gamma_k, _ = second_sound(eps_r, 1.0, 1.0, rate_r)
ratio_tau_n = (gamma_k - rate_r / 2) / (2 * eps_r**2 / 15)
ratio_combined = ratio_tau_n * (1 + rate_r)
assert abs(ratio_tau_n - (1 - 34 * eps_r**2 / 105)) < 1e-3
assert abs(ratio_combined - 1) > 0.03

# --- propagation threshold and diffusion at the longest waves ---
threshold = np.sqrt(3) / 2
for factor, propagates in ((0.9, False), (1.1, True)):
    values = np.linalg.eigvals(
        kinetic_matrix(factor * threshold, 1.0, 0.01, 1.0)[0])
    slow = values[values.real > -50]
    assert len(slow) == 2
    assert (np.max(np.abs(slow.imag)) > 1e-3) == propagates
q_long = 0.02
values = np.linalg.eigvals(kinetic_matrix(q_long, 1.0, 0.01, 1.0)[0])
assert abs(-np.max(values.real) / (q_long**2 / 3) - 1) < 1e-3

# --- least damping relative to the ideal frequency ---
small_rate = 1e-3
q_best = np.sqrt(15 * small_rate / 4)
q_scan = q_best * np.geomspace(0.5, 2, 61)
relative = np.array([second_sound(k, 1.0, 1.0, small_rate)[0]
                     / (k / np.sqrt(3)) for k in q_scan])
assert abs(relative.min() / (2 * np.sqrt(small_rate / 5)) - 1) < 0.01
assert abs(q_scan[relative.argmin()] / q_best - 1) < 0.06

# --- decay in time of a temperature grating released without flux ---
q_t, rate_t, step = 0.1, 0.02, 5.0
matrix, weight = kinetic_matrix(q_t, 1.0, 1.0, rate_t)
propagator = expm(matrix * step)
state = np.ones(len(weight), dtype=complex)
gamma_t = damping_law(q_t, 1.0, 1.0, rate_t)
omega_t = np.sqrt(q_t**2 / 3 - gamma_t**2)
grating_error = 0.0
for i in range(1, 31):
    state = propagator @ state
    t = i * step
    law = np.exp(-gamma_t * t) * (np.cos(omega_t * t)
                                  + gamma_t / omega_t * np.sin(omega_t * t))
    grating_error = max(grating_error, abs(np.sum(weight * state) - law))
assert grating_error < 0.01

# --- spectral times: mean normal time, mean resistive rate ---
gamma_k, _ = second_sound(0.05, 1.0, [0.5, 1.5], 0.0, [0.5, 0.5])
assert abs(gamma_k / damping_law(0.05, 1.0, 1.0, 0.0) - 1) < 0.02
gamma_k, _ = second_sound(0.05, 1.0, 1.0, [0.002, 0.006], [0.5, 0.5])
assert abs(gamma_k / damping_law(0.05, 1.0, 1.0, 0.004) - 1) < 0.01

# --- example: rough AlN speeds, chosen scattering times ---
temperature = 40.0                  # K
v = 6.4                             # km/s, gray speed
branch_speed = np.array([6.2, 11.0])  # km/s, transverse and longitudinal
branch_count = np.array([2.0, 1.0])
tau_n, tau_r = 2.0, 40.0            # ns
period = 250.0                      # micrometre
width = 5000.0                      # micrometre, crystal width
temperature_amplitude = 0.1         # K
formula_density = 48e27             # AlN formula units per m^3, rough

q = 2 * np.pi / period
epsilon = q * v * tau_n
resistive_part = 1 / (2 * tau_r)
viscous_part = 2 * v**2 * tau_n * q**2 / 15
gamma = resistive_part + viscous_part
ideal_speed = v / np.sqrt(3)
omega = np.sqrt((ideal_speed * q)**2 - gamma**2)
gamma_exact, omega_exact = second_sound(q, v, tau_n, 1 / tau_r)
gamma_fine, omega_fine = second_sound(q, v, tau_n, 1 / tau_r, n_mu=48)
assert abs(gamma_fine - gamma_exact) < 1e-9
assert abs(omega_fine - omega_exact) < 1e-9
assert abs(gamma / gamma_exact - 1) < 0.03
gamma_corrected = resistive_part + viscous_part * (1 - 34 * epsilon**2 / 105)
assert abs(gamma_corrected - gamma_exact) < abs(gamma - gamma_exact)
longest_period = 4 * np.pi * v * tau_r / np.sqrt(3)
best_period = 2 * np.pi * v * np.sqrt(4 * tau_n * tau_r / 15)

# --- neglected effects for the example ---
branch_capacity = branch_count / branch_speed**3
branch_sound = np.sqrt(np.sum(branch_capacity)
                       / (3 * np.sum(branch_count / branch_speed**5)))
q_small = 0.003
_, omega_small = second_sound(q_small, branch_speed, 1.0, 0.0,
                              branch_capacity)
assert abs(omega_small / q_small / branch_sound - 1) < 0.005
gamma_branch, omega_branch = second_sound(q, branch_speed, tau_n, 1 / tau_r,
                                          branch_capacity)


def thermal_integral(power):
    """Integral of x**power times the heat-capacity weight."""
    return quad(lambda x: x**(4 + power) / (4 * np.sinh(x / 2)**2),
                0, 80)[0]


norm = thermal_integral(0)
mean_x = thermal_integral(1) / norm
spectral_factor = thermal_integral(-2) * thermal_integral(2) / norm**2
thermal_frequency = const.k * temperature / const.hbar
q_thermal = mean_x * thermal_frequency / (v * 1e3)
q_debye = (6 * np.pi**2 * formula_density)**(1 / 3)
dispersion_loss = 1 - np.cos(np.pi / 2 * q_thermal / q_debye)
heat_capacity = np.sum(branch_count * 2 * np.pi**2 / 15 * const.k
                       * (thermal_frequency / (branch_speed * 1e3))**3)
conductivity = heat_capacity * (v * 1e3)**2 * tau_r * 1e-9 / 3
wall_rate = v / width
nonlinearity = 1.5 * temperature_amplitude / temperature

print(f"test: damping correction coefficient = {damping_coefficient:.4f}"
      f" (34/105 = {34/105:.4f})")
print(f"test: frequency correction coefficient = {frequency_coefficient:.4f}"
      f" (8/75 = {8/75:.4f})")
print(f"test: epsilon = {eps_r:.2f}, tauN/tauR = {rate_r:.2f}")
print(f"test: viscous part / law with tauN = {ratio_tau_n:.4f}")
print(f"test: viscous part / law with combined time = {ratio_combined:.4f}")
print(f"test: largest grating error / initial amplitude = {grating_error:.4f}")
print(f"temperature = {temperature:.0f} K")
print(f"gray phonon speed = {v:.1f} km/s")
print(f"transverse, longitudinal speeds = {branch_speed[0]:.1f},"
      f" {branch_speed[1]:.1f} km/s")
print(f"tauN = {tau_n:.0f} ns")
print(f"tauR = {tau_r:.0f} ns")
print(f"grating period = {period:.0f} um")
print(f"wavenumber q = {q:.5f} 1/um")
print(f"normal mean free path = {v*tau_n:.1f} um")
print(f"resistive mean free path = {v*tau_r:.0f} um")
print(f"epsilon = q v tauN = {epsilon:.4f}")
print(f"q v tauR = {q*v*tau_r:.3f} (threshold {threshold:.3f})")
print(f"resistive damping part = {resistive_part*1e3:.2f} 1/us")
print(f"viscous damping part = {viscous_part*1e3:.2f} 1/us")
print(f"total amplitude damping, law = {gamma*1e3:.2f} 1/us")
print(f"damping with epsilon^2 correction = {gamma_corrected*1e3:.2f} 1/us")
print(f"damping, gray kinetic equation = {gamma_exact*1e3:.2f} 1/us")
print(f"law / kinetic damping - 1 = {100*(gamma/gamma_exact-1):.2f} %")
print(f"amplitude decay time = {1/gamma:.1f} ns")
print(f"undamped second-sound speed = {ideal_speed:.3f} km/s")
print(f"angular frequency, law = {omega*1e3:.2f} 1/us")
print(f"angular frequency, kinetic = {omega_exact*1e3:.2f} 1/us")
print(f"frequency, law = {omega*1e3/(2*np.pi):.2f} MHz")
print(f"oscillation period, law = {2*np.pi/omega:.1f} ns")
print(f"amplitude left after one oscillation ="
      f" {np.exp(-2*np.pi*gamma/omega):.3f}")
print(f"decay length, undamped speed / damping = {ideal_speed/gamma:.0f} um")
print(f"longest propagating period, estimate = {longest_period:.0f} um")
print(f"period of least relative damping, estimate = {best_period:.0f} um")
print(f"least damping / ideal angular frequency, estimate ="
      f" {2*np.sqrt(tau_n/(5*tau_r)):.3f}")
print(f"neglected: branch-model undamped speed = {branch_sound:.3f} km/s")
print(f"neglected: branch-model damping = {gamma_branch*1e3:.2f} 1/us")
print(f"neglected: branch-model angular frequency ="
      f" {omega_branch*1e3:.2f} 1/us")
print(f"neglected: mean time * mean rate, tauN ~ frequency^-2 ="
      f" {spectral_factor:.2f}")
print(f"neglected: mean thermal x = {mean_x:.2f}")
print(f"rough AlN formula-unit density = {formula_density*1e-27:.0f} 1/nm^3")
print(f"neglected: thermal / Debye wavenumber = {q_thermal/q_debye:.3f}")
print(f"neglected: group-speed loss at this one wavenumber, sine band = {100*dispersion_loss:.1f} %")
print(f"crystal width = {width/1000:.0f} mm")
print(f"neglected: ballistic wall rate v/width = {wall_rate*1e3:.2f} 1/us")
print(f"resistive rate 1/tauR = {1e3/tau_r:.1f} 1/us")
print(f"temperature amplitude = {temperature_amplitude:.1f} K")
print(f"neglected: quadratic / linear energy change = {100*nonlinearity:.2f} %")
print(f"heat capacity = {heat_capacity*1e-6:.4f} J/(cm^3 K)")
print(f"implied conductivity = {conductivity/100:.0f} W/(cm K)")
print("success")
```

Printed output:

```
test: damping correction coefficient = 0.3231 (34/105 = 0.3238)
test: frequency correction coefficient = 0.1065 (8/75 = 0.1067)
test: epsilon = 0.10, tauN/tauR = 0.05
test: viscous part / law with tauN = 0.9969
test: viscous part / law with combined time = 1.0468
test: largest grating error / initial amplitude = 0.0026
temperature = 40 K
gray phonon speed = 6.4 km/s
transverse, longitudinal speeds = 6.2, 11.0 km/s
tauN = 2 ns
tauR = 40 ns
grating period = 250 um
wavenumber q = 0.02513 1/um
normal mean free path = 12.8 um
resistive mean free path = 256 um
epsilon = q v tauN = 0.3217
q v tauR = 6.434 (threshold 0.866)
resistive damping part = 12.50 1/us
viscous damping part = 6.90 1/us
total amplitude damping, law = 19.40 1/us
damping with epsilon^2 correction = 19.17 1/us
damping, gray kinetic equation = 19.20 1/us
law / kinetic damping - 1 = 1.06 %
amplitude decay time = 51.5 ns
undamped second-sound speed = 3.695 km/s
angular frequency, law = 90.82 1/us
angular frequency, kinetic = 92.04 1/us
frequency, law = 14.45 MHz
oscillation period, law = 69.2 ns
amplitude left after one oscillation = 0.261
decay length, undamped speed / damping = 190 um
longest propagating period, estimate = 1857 um
period of least relative damping, estimate = 186 um
least damping / ideal angular frequency, estimate = 0.200
neglected: branch-model undamped speed = 3.684 km/s
neglected: branch-model damping = 19.96 1/us
neglected: branch-model angular frequency = 91.81 1/us
neglected: mean time * mean rate, tauN ~ frequency^-2 = 3.57
neglected: mean thermal x = 4.79
rough AlN formula-unit density = 48 1/nm^3
neglected: thermal / Debye wavenumber = 0.277
neglected: group-speed loss at this one wavenumber, sine band = 9.3 %
crystal width = 5 mm
neglected: ballistic wall rate v/width = 1.28 1/us
resistive rate 1/tauR = 25.0 1/us
temperature amplitude = 0.1 K
neglected: quadratic / linear energy change = 0.38 %
heat capacity = 0.0239 J/(cm^3 K)
implied conductivity = 130 W/(cm K)
success
```
